**Neutral-limited etching of a cylindrical hole: time against depth**

The program examines t = z/R0 + 3Sz²/(8dR0), with R0 = vSG0. Here z is depth, d diameter, S the floor reaction probability, G0 the neutral flux at the mouth and v the volume removed per reacted atom. It asserts the long-tube coefficient by quadrature and by a ring-by-ring exchange calculation, and compares that calculation and the floor balance with Monte Carlo flights. It also asserts that the time formula errs on the short side at 20 diameters by less than the largest scanned error of K, that this relative error at least halves by 200 diameters, and that the inverted depth law agrees with a numerical differential equation. For the silicon example the formula gives 71.6 min to reach 40 µm, against 75.5 min from the ring calculation. The local exponent from the ring calculation is 0.597 at 20 diameters and 0.514 at 200, so the example hole is still approaching square-root growth. A sidewall loss probability of 0.001 lengthens the example's time by 15 %, and a finite ion supply by 9 % if each ion removes 10 silicon atoms and ions that touch the wall are lost. That yield is an assumption: with 3 atoms per ion the time would grow by about 41 %.

## Verification by program

```python
"""Neutral-limited etching of a cylindrical hole.
Result under test: t = z/R0 + 3 S z^2/(8 d R0), R0 = v S G0, so that
deep holes grow as sqrt(8 d v G0 t/3).
z depth, d diameter, t time, S reaction probability at the floor,
G0 neutral flux at the mouth, v volume removed per reacted neutral,
K transmission probability of the open tube, aspect = z/d.
The reference is a ring-by-ring exchange calculation with diffuse walls,
itself tested by Monte Carlo flights. Tube radius is 1 in both.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad, solve_ivp
from scipy.linalg import toeplitz
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def disk_view(x):
    """Fraction of diffuse emission from a unit disk reaching its twin at x."""
    return 2 / (2 + x*x + x*np.sqrt(x*x + 4))


def capture_mesh(aspect, stick, wall_loss, n):
    """Fraction of entering neutrals that react at the floor, n wall rings."""
    h = 2*aspect/n
    view = disk_view(h*np.arange(n + 1))
    to_top = (view[:-1] - view[1:])/(2*h)
    to_floor = to_top[::-1]
    ring = np.empty(n)
    ring[0] = 1 - 2*to_top[0]
    ring[1:] = to_top[:-1] - to_top[1:]
    matrix = np.eye(n + 1)
    matrix[:n, :n] -= (1 - wall_loss)*toeplitz(ring)
    matrix[:n, n] = -(1 - stick)*to_floor
    matrix[n, :n] = -(1 - wall_loss)*2*h*to_floor
    source = np.append(to_top, view[n])
    return stick*np.linalg.solve(matrix, source)[n]


def capture(aspect, stick=1.0, wall_loss=0.0, refine=1):
    """Mesh-extrapolated capture; stick=1 and no wall loss gives K."""
    n = refine*int(np.ceil(min(max(40, 10*aspect), 700)))
    coarse = capture_mesh(aspect, stick, wall_loss, n)
    fine = capture_mesh(aspect, stick, wall_loss, 2*n)
    return (4*fine - coarse)/3


def cosine_direction(normal, tangent1, tangent2):
    m = len(normal)
    sin2 = rng.random(m)
    phi = 2*np.pi*rng.random(m)
    s = np.sqrt(sin2)
    return (np.sqrt(1 - sin2)[:, None]*normal
            + (s*np.cos(phi))[:, None]*tangent1
            + (s*np.sin(phi))[:, None]*tangent2)


def axis_vectors(m, axis, sign=1.0):
    vec = np.zeros((m, 3))
    vec[:, axis] = sign
    return vec


def flights(aspect, stick, wall_loss, count):
    """Monte Carlo captured fraction; no uniform-floor assumption."""
    length = 2*aspect
    radius = np.sqrt(rng.random(count))
    angle = 2*np.pi*rng.random(count)
    pos = np.column_stack((radius*np.cos(angle), radius*np.sin(angle),
                           np.zeros(count)))
    direc = cosine_direction(axis_vectors(count, 2), axis_vectors(count, 0),
                             axis_vectors(count, 1))
    reacted = 0
    while len(pos):
        a = direc[:, 0]**2 + direc[:, 1]**2 + 1e-300
        b = pos[:, 0]*direc[:, 0] + pos[:, 1]*direc[:, 1]
        c = pos[:, 0]**2 + pos[:, 1]**2 - 1
        path = (-b + np.sqrt(np.maximum(b*b - a*c, 0)))/a
        z_hit = pos[:, 2] + path*direc[:, 2]
        floor = z_hit >= length
        wall = (z_hit > 0) & ~floor
        p_floor, d_floor = pos[floor], direc[floor]
        step = (length - p_floor[:, 2])/d_floor[:, 2]
        p_floor = p_floor + step[:, None]*d_floor
        p_floor[:, 2] = length
        stays = rng.random(len(p_floor)) < stick
        reacted += int(stays.sum())
        p_floor = p_floor[~stays]
        m = len(p_floor)
        d_floor = cosine_direction(axis_vectors(m, 2, -1.0),
                                   axis_vectors(m, 0), axis_vectors(m, 1))
        p_wall = pos[wall] + path[wall][:, None]*direc[wall]
        if wall_loss > 0:
            p_wall = p_wall[rng.random(len(p_wall)) >= wall_loss]
        p_wall[:, :2] /= np.hypot(p_wall[:, 0], p_wall[:, 1])[:, None]
        m = len(p_wall)
        inward = np.column_stack((-p_wall[:, 0], -p_wall[:, 1], np.zeros(m)))
        around = np.column_stack((-p_wall[:, 1], p_wall[:, 0], np.zeros(m)))
        d_wall = cosine_direction(inward, around, axis_vectors(m, 2))
        pos = np.vstack((p_floor, p_wall))
        direc = np.vstack((d_floor, d_wall))
    return reacted/count


def time_integral(aspect, stick, wall_loss=0.0, order=16):
    """Integral of d(aspect)/capture from zero to the given aspect."""
    node, weight = np.polynomial.legendre.leggauss(order)
    points = aspect*(node + 1)/2
    values = [1/capture(p, stick, wall_loss) for p in points]
    return aspect/2*np.dot(weight, values)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- example inputs (rough round values, cryogenic silicon etch)
d = 2e-6
z_end = 40e-6
S = 0.3
mtorr = const.torr*1e-3
p_F, p_total = 5*mtorr, 15*mtorr
T_gas, T_wafer = 400.0, 170.0
m_F, m_SiF4 = 18.998*const.atomic_mass, 104.08*const.atomic_mass
a_Si = const.physical_constants["lattice parameter of silicon"][0]
n_Si = 8/a_Si**3
v = 1/(4*n_Si)
G0 = p_F/np.sqrt(2*np.pi*m_F*const.k*T_gas)
R0 = v*S*G0
zc = 8*d/(3*S)
A = z_end/d


def etch_time(z):
    return z/R0 + 3*S*z*z/(8*d*R0)


def etch_rate(z):
    return R0/(1 + 3*S*z/(4*d))


# ---------- long-tube coefficient
chord = 2*np.pi*dblquad(
    lambda phi, r: r*(r*np.cos(phi) + np.sqrt(1 - (r*np.sin(phi))**2)),
    0, 1, 0, 2*np.pi)[0]
assert abs(chord/(16*np.pi/3) - 1) < 1e-5
K_ref = {asp: capture(asp) for asp in (1, 5, 20, 100, 200)}
slope = (1/K_ref[200] - 1/K_ref[100])/100
assert abs(slope/0.75 - 1) < 0.01   # slow end correction remains
excess = {asp: 1/K_ref[asp] - 0.75*asp for asp in K_ref}
assert excess[5] < excess[20] < excess[100] < excess[200]
assert excess[200]/200 < excess[20]/20
mesh_shift = abs(capture(20, refine=2)/K_ref[20] - 1)
assert mesh_shift < 1e-3
scan = np.array([0.1, 0.3, 0.6, 1, 1.5, 2, 3, 5, 8, 12, 20])
K_scan = np.array([capture(x) for x in scan])
K_error = np.max(np.abs(1/(1 + 0.75*scan)/K_scan - 1))
assert K_error < 0.15

# ---------- floor balance
K_mesh = capture_mesh(20, 1.0, 0.0, 200)
full = capture_mesh(20, S, 0.0, 200)
assert abs(full*(1/S + 1/K_mesh - 1) - 1) < 1e-8
count = 500000
mc_clean = flights(3, S, 0.0, count)
balance_3 = 1/(1/S + 1/capture(3) - 1)
mc_lossy = flights(3, S, 0.05, count)
lossy_3 = capture(3, S, 0.05)
for sample, value in ((mc_clean, balance_3), (mc_lossy, lossy_3)):
    sigma = np.sqrt(value*(1 - value)/count)
    # four standard errors plus a small allowance for a non-uniform floor
    assert abs(sample - value) < 4*sigma + 0.003*value
shallow = capture(0.005, S)/S
assert abs(shallow - 1) < 0.01      # the linear coefficient must be 1/R0

# ---------- time law against the ring calculation
I20 = time_integral(A, S)
assert abs(time_integral(A, S, order=10)/I20 - 1) < 1e-3
I200 = time_integral(200, S)
t_ring = d/(v*G0)*I20
t_end = etch_time(z_end)
t_bare = ((1 - S)*z_end + 3*S*z_end**2/(8*d))/R0
error20 = t_end/t_ring - 1
error200 = etch_time(200*d)/(d/(v*G0)*I200) - 1
# The series K is too large at moderate depth, so the time is too short;
# the floor resistance dilutes the error of K, and depth removes it.
assert -K_error < error20 < 0
assert abs(error200) < 0.5*abs(error20)
assert abs(t_bare/t_ring - 1) > abs(error20)


def exponent(z):
    return (1 + z/zc)/(1 + 2*z/zc)


exp_ring20 = I20*capture(A, S)/A
exp_ring200 = I200*capture(200, S)/200
assert abs(exp_ring20 - exponent(z_end)) < 0.02
assert abs(exp_ring200 - exponent(200*d)) < 0.01
assert 0.5 < exp_ring200 < 0.53

# ---------- inversion against a numerical differential equation


def depth(t):
    return zc/2*(np.sqrt(1 + 4*R0*t/zc) - 1)


t_long = 300*zc/R0
solution = solve_ivp(lambda tau, y: [1/(1 + 2*y[0])], (0, t_long*R0/zc),
                     [0.0], rtol=1e-9, atol=1e-11,
                     t_eval=[t_end*R0/zc, t_long*R0/zc])
assert np.allclose(solution.y[0]*zc, depth(np.array([t_end, t_long])),
                   rtol=1e-6, atol=0)
late = np.sqrt(8*d*v*G0*t_long/3) - zc/2
assert abs(late/(solution.y[0][-1]*zc) - 1) < 1e-3

# ---------- neglected effects: wall loss
wall_rate, wall_time = {}, {}
for sw in (1e-4, 1e-3):
    wall_rate[sw] = 100*(capture(A, S, sw)/capture(A, S) - 1)
    wall_time[sw] = 100*(time_integral(A, S, sw)/I20 - 1)
decay = np.log(capture(60, S, 1e-3)/capture(80, S, 1e-3))
decay_formula = 20*np.sqrt(3*1e-3)
# long straight flights make the decay only nearly exponential
assert abs(decay/decay_formula - 1) < 0.10

# ---------- neglected effects: finite ion-driven removal
ion_current, ion_energy, ion_temp, ion_yield = 50.0, 50.0, 0.05, 10.0
ion_flux = ion_current/const.e
spread = np.sqrt(ion_temp/(2*ion_energy))


def ion_fraction(z):
    """Floor-averaged share of ions arriving without touching the wall."""
    s = spread*z/d

    def integrand(u):
        x = min(u*s, 1.0)
        shared = 2/np.pi*(np.arccos(x) - x*np.sqrt(1 - x*x))
        return u*np.exp(-u*u/2)*shared
    return quad(integrand, 0, min(1/s, 12.0))[0]


m_ion = 400000
start_r = np.sqrt(rng.random(m_ion))/2
shift = spread*A*rng.standard_normal((2, m_ion))
arrived = np.mean(np.hypot(start_r + shift[0], shift[1]) < 0.5)
ion_end = ion_fraction(z_end)
assert abs(arrived - ion_end) < 0.004


def limited_flux(z):
    """Reacted neutral flux with a finite removal capacity."""
    capacity = 4*ion_yield*ion_flux*ion_fraction(z)/G0
    g = 3*z/(4*d)
    return G0*brentq(lambda j: j - S*(1 - j/capacity)*(1 - j*g),
                     0, min(capacity, 1/g))


ion_rate_top = 100*(v*limited_flux(1e-3*d)/etch_rate(1e-3*d) - 1)
ion_rate_end = 100*(v*limited_flux(z_end)/etch_rate(z_end) - 1)
node, weight = np.polynomial.legendre.leggauss(24)
t_ion = z_end/2*sum(w/(v*limited_flux(z_end*(x + 1)/2))
                    for x, w in zip(node, weight))
assert abs(ion_rate_end) < abs(ion_rate_top)

# ---------- neglected effects: collisions, product gas, transit time
collision_diameter = 0.4e-9
free_path = const.k*T_gas/(np.sqrt(2)*np.pi*collision_diameter**2*p_total)
J_end = etch_rate(z_end)/v
product_ratio = J_end/4*(1 + 0.75*A)/G0*np.sqrt(m_SiF4/m_F)
mean_speed = np.sqrt(8*const.k*T_wafer/(np.pi*m_F))
transit = z_end**2/(d*mean_speed/3)
assert free_path > 100*d and transit*R0 < 1e-3*d

# ---------- output
print("Inputs: d = %.3g um, depth = %.3g um, S = %.2g" %
      (d*1e6, z_end*1e6, S))
print("F pressure %.3g mTorr, total %.3g mTorr, gas %.0f K, wafer %.0f K" %
      (p_F/mtorr, p_total/mtorr, T_gas, T_wafer))
show("Silicon atom density", n_Si*1e-6, "cm^-3")
show("Volume removed per F atom", v*1e27, "nm^3")
show("F flux at mouth G0", G0*1e-4, "cm^-2 s^-1")
show("Open-area rate R0", R0*6e7, "um/min")
show("Crossover depth zc", zc*1e6, "um")
show("Late growth constant 8 d v G0/3", zc*R0*6e13, "um^2/min")
for z in (10e-6, 20e-6, 40e-6):
    print("Depth %.0f um: time %.2f min, rate %.3f um/min, exponent %.3f" %
          (z*1e6, etch_time(z)/60, etch_rate(z)*6e7, exponent(z)))
show("Linear part of final time", z_end/R0/60, "min")
show("Quadratic part of final time", (t_end - z_end/R0)/60, "min")
show("Depth at final time, square root alone",
     np.sqrt(zc*R0*t_end)*1e6, "um")
show("Depth at final time, square root less zc/2",
     (np.sqrt(zc*R0*t_end) - zc/2)*1e6, "um")
show("Final time, ring calculation", t_ring/60, "min")
show("Final time, bare long-tube K", t_bare/60, "min")
show("Error of time law, aspect 20", 100*error20, "%", 3)
show("Error of time law, aspect 200", 100*error200, "%", 3)
show("Error with bare long-tube K, aspect 20",
     100*(t_bare/t_ring - 1), "%", 3)
for asp in K_ref:
    print("Aspect %d: ring K %.5f, series K %.5f, 1/K-3z/4d = %.3f" %
          (asp, K_ref[asp], 1/(1 + 0.75*asp), excess[asp]))
show("Slope of 1/K per aspect, 100 to 200", slope)
show("Largest error of series K, scanned aspects 0.1-20", 100*K_error,
     "%", 3)
show("Mesh shift of K at aspect 20", 100*mesh_shift, "%", 2)
print("Captured at aspect 3: flights %.4f, balance %.4f" %
      (mc_clean, balance_3))
print("Same, wall loss 0.05: flights %.4f, rings %.4f" %
      (mc_lossy, lossy_3))
print("Exponent, ring calculation: aspect 20 %.3f, aspect 200 %.3f" %
      (exp_ring20, exp_ring200))
show("Exponent, formula, aspect 200", exponent(200*d))
show("Wall-loss scale d^2/(3 z^2) at final depth", 1/(3*A*A), "", 3)
for sw in wall_rate:
    print("Wall loss %.0e: final rate %+.1f %%, total time %+.1f %%" %
          (sw, wall_rate[sw], wall_time[sw]))
print("Log decay, aspect 60-80, loss 1e-3: rings %.3f, formula %.3f" %
      (decay, decay_formula))
print("Ions: %.3g mA/cm2, %.3g eV, transverse %.3g eV, %.3g Si per ion" %
      (ion_current/10, ion_energy, ion_temp, ion_yield))
show("Ion share reaching floor without wall contact, final depth", ion_end, "", 3)
print("Ion-limit rate change: mouth %+.1f %%, final depth %+.1f %%" %
      (ion_rate_top, ion_rate_end))
show("Ion-limit change of total time", 100*(t_ion/t_end - 1), "%", 3)
show("Gas mean free path (0.4 nm spheres)", free_path*1e3, "mm", 3)
show("SiF4 to mouth F pressure, floor, equal T", product_ratio, "", 3)
show("Diffusion time scale at final depth, flight only", transit*1e6, "us", 3)
print("checks complete")
```

Printed output:

```
Inputs: d = 2 um, depth = 40 um, S = 0.3
F pressure 5 mTorr, total 15 mTorr, gas 400 K, wafer 170 K
Silicon atom density: 4.994e+22 cm^-3
Volume removed per F atom: 0.005006 nm^3
F flux at mouth G0: 2.015e+18 cm^-2 s^-1
Open-area rate R0: 1.816 um/min
Crossover depth zc: 17.78 um
Late growth constant 8 d v G0/3: 32.28 um^2/min
Depth 10 um: time 8.61 min, rate 0.854 um/min, exponent 0.735
Depth 20 um: time 23.41 min, rate 0.559 um/min, exponent 0.654
Depth 40 um: time 71.61 min, rate 0.330 um/min, exponent 0.591
Linear part of final time: 22.03 min
Quadratic part of final time: 49.57 min
Depth at final time, square root alone: 48.07 um
Depth at final time, square root less zc/2: 39.19 um
Final time, ring calculation: 75.53 min
Final time, bare long-tube K: 65 min
Error of time law, aspect 20: -5.2 %
Error of time law, aspect 200: -1.48 %
Error with bare long-tube K, aspect 20: -14 %
Aspect 1: ring K 0.51423, series K 0.57143, 1/K-3z/4d = 1.195
Aspect 5: ring K 0.19094, series K 0.21053, 1/K-3z/4d = 1.487
Aspect 20: ring K 0.05945, series K 0.06250, 1/K-3z/4d = 1.821
Aspect 100: ring K 0.01294, series K 0.01316, 1/K-3z/4d = 2.251
Aspect 200: ring K 0.00656, series K 0.00662, 1/K-3z/4d = 2.439
Slope of 1/K per aspect, 100 to 200: 0.7519
Largest error of series K, scanned aspects 0.1-20: 12.2 %
Mesh shift of K at aspect 20: 3.9e-05 %
Captured at aspect 3: flights 0.1673, balance 0.1677
Same, wall loss 0.05: flights 0.0941, rings 0.0947
Exponent, ring calculation: aspect 20 0.597, aspect 200 0.514
Exponent, formula, aspect 200: 0.5109
Wall-loss scale d^2/(3 z^2) at final depth: 0.000833
Wall loss 1e-04: final rate -2.9 %, total time +1.4 %
Wall loss 1e-03: final rate -23.9 %, total time +14.9 %
Log decay, aspect 60-80, loss 1e-3: rings 1.065, formula 1.095
Ions: 5 mA/cm2, 50 eV, transverse 0.05 eV, 10 Si per ion
Ion share reaching floor without wall contact, final depth: 0.374
Ion-limit rate change: mouth -32.6 %, final depth -5.0 %
Ion-limit change of total time: 9.31 %
Gas mean free path (0.4 nm spheres): 3.88 mm
SiF4 to mouth F pressure, floor, equal T: 0.511
Diffusion time scale at final depth, flight only: 5.51 us
checks complete
```
